**Overcoat delay of a getter film: numerical tests and example**

A passive upstream overcoat of permeance Q delays breakthrough of a rapid, one-to-one getter film by N L/(Q p), where N is the getter density, L the film thickness and p the upstream pressure. The result holds to leading order in S p/N, with S the permeant solubility in the film. The program asserts this against a fixed-grid particle balance that contains no front law, and also checks the bounds and the small correction from dissolved permeant. A second simulation, with a finite reaction rate, checks the long-time lag, the steady flux and an equation for early leakage. Further assertions cover the time lag of a layer without getter, the integrated front speed in physical units, and the filling time of a hemispherical front under a pinhole. For the rough example values the bare film lasts 0.0482 day and the overcoat adds 964.5 days. The output also shows what can shorten this: a slow reaction, a higher temperature at the same water pressure and, most strongly of these for the values chosen, pinholes, which bring local breakthrough after about 20 days. Heating to 333 K at the same relative humidity, which the program does not treat, would also raise the pressure and cut the delay to about 13 days.

## Program and output

```python
"""
Result under test: a passive overcoat on the upstream side of a fast,
irreversible, one-to-one getter film delays breakthrough by N*L/(Q*p).

N  getter sites per volume          L  film thickness
Q  overcoat permeance               p  upstream pressure
D  permeant diffusivity in film     S  permeant solubility in film
beta = D*S/(Q*L)   overcoat resistance over film resistance

The simulations use scaled units: length L, concentration S*p,
time L^2/D.  The getter density is then N/(S*p), called getter below,
and the predicted added delay is getter*beta.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp


def sharp_breakthrough(getter, beta, cells=40):
    """Particle balance on a fixed grid with instant annihilation.

    balance = free permeant minus unused getter in each cell; only a
    positive balance is mobile.  No law for the front is put in.
    Returns the time at which the last cell is used up, and the
    integral of (beta + x)*c over the film at that time.
    """
    dx = 1.0 / cells
    dt = 0.4 * dx**2
    balance = np.full(cells, -float(getter))
    flux = np.zeros(cells + 1)
    entry = 1.0 / (beta + dx / 2)
    steps = 0
    while balance[-1] < 0:
        c = np.maximum(balance, 0.0)
        flux[0] = (1.0 - c[0]) * entry
        flux[1:-1] = (c[:-1] - c[1:]) / dx
        balance += (dt / dx) * (flux[:-1] - flux[1:])
        steps += 1
    x = (np.arange(cells) + 0.5) * dx
    stored = np.sum((beta + x) * np.maximum(balance, 0.0)) * dx
    return steps * dt, stored


def finite_rate_run(getter, rate, beta, t_end, leak_dose=1.0, cells=40):
    """Diffusion with reaction rate*n*c and a perfect sink at the back.

    Returns the time-lag intercept of the leaked dose, the time at which
    leak_dose has leaked, and the final flux out of the back face.
    """
    dx = 1.0 / cells

    def change(t, y):
        c, n = y[:cells], y[cells:2 * cells]
        flux = np.empty(cells + 1)
        flux[0] = (1.0 - c[0]) / (beta + dx / 2)
        flux[1:-1] = (c[:-1] - c[1:]) / dx
        flux[-1] = c[-1] / (dx / 2)
        used = rate * n * c
        return np.concatenate(
            [(flux[:-1] - flux[1:]) / dx - used, -used, [flux[-1]]])

    def leaked(t, y):
        return y[-1] - leak_dose

    start = np.concatenate([np.zeros(cells), np.full(cells, float(getter)), [0.0]])
    run = solve_ivp(change, (0.0, t_end), start, method="LSODA",
                    events=leaked, rtol=1e-8, atol=1e-10)
    assert run.success
    final_flux = run.y[cells - 1, -1] / (dx / 2)
    lag = t_end - run.y[-1, -1] / final_flux
    return lag, run.t_events[0][0], final_flux


def early_leak_time(width, beta, fraction):
    """Time, in units N*L^2/(D*S*p), at which the given fraction of the
    getter capacity has leaked; width = sqrt(D/(k*N))/L.
    Solves u'' = 1 - exp(-u) inward from the back face."""
    sol = solve_ivp(lambda y, u: [u[1], 1.0 - np.exp(-u[0])],
                    (0.0, 1.0 / width), [0.0, fraction / width],
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    u, slope = sol.y[:, -1]
    return width * slope * beta + width**2 * u


# ---- Test: sharp front, with and without overcoat ----
getter = 20.0
sharp = {}
for beta in (0.0, 0.5, 2.0):
    time, stored = sharp_breakthrough(getter, beta)
    leading = getter * (beta + 0.5)
    storage = (1 + 3 * beta) / (6 * (1 + beta))
    assert abs(time - leading - stored) < 1e-3 * leading
    assert leading < time < leading * (1 + 1 / getter)
    assert abs(time - leading - storage) < 3e-3 * leading
    sharp[beta] = time
for beta in (0.5, 2.0):
    added = sharp[beta] - sharp[0.0]
    # free permeant shifts the delay by about 1/(3*getter*(1+beta))
    shift = 1 / (3 * getter * (1 + beta))
    assert abs(added / (getter * beta) - 1 - shift) < 4e-3

# ---- Test: finite reaction rate, time lag and early leakage ----
slow_getter, slow_rate = 100.0, 1.0        # reaction width is 0.1 L
lag_bare, _, flux_bare = finite_rate_run(slow_getter, slow_rate, 0.0, 3000.0)
lag_coat, leak_coat, flux_coat = finite_rate_run(slow_getter, slow_rate, 1.0, 3000.0)
assert abs(flux_bare - 1.0) < 1e-4 and abs(flux_coat - 0.5) < 1e-4
assert abs(lag_bare / (slow_getter * 0.5 + 1 / 6) - 1) < 2e-3
assert abs(lag_coat / (slow_getter * 1.5 + 1 / 3) - 1) < 2e-3
assert abs((lag_coat - lag_bare) / slow_getter - 1) < 5e-3
leak_theory = slow_getter * early_leak_time(0.1, 1.0, 0.01)
# the theory omits free storage, which is of relative order 1/getter
assert abs(leak_coat / leak_theory - 1) < 0.01
assert leak_coat < 0.95 * slow_getter * 1.5

# ---- Test: a layer without getter has time lag thickness^2/(6 D) ----
lag_empty, _, _ = finite_rate_run(0.0, 0.0, 0.0, 5.0)
assert abs(6 * lag_empty - 1) < 2e-3

# ---- Worked example: rough values, moisture getter under an overcoat ----
day = constants.day
L = 10e-4            # cm
N = 3e21             # cm^-3
p = 12.0             # Torr
D = 1e-8             # cm^2/s
S = 3e18             # cm^-3 Torr^-1
Q = 3e9              # cm^-2 s^-1 Torr^-1
T_room, T_hot = 298.0, 333.0
bare = N * L**2 / (2 * D * S * p)
delay = N * L / (Q * p)
beta = D * S / (Q * L)
loading = S * p / N


def flow(x, permeance):
    """Flux and pressure under the overcoat from the two flow equations."""
    # unknowns: flux over permeance*p and pressure over p, neither above one
    scale = permeance * p
    matrix = np.array([[1.0, 1.0], [x * scale / (D * S * p), -1.0]])
    j, ratio = np.linalg.solve(matrix, np.array([1.0, 0.0]))
    return j * scale, ratio * p


total_numeric = quad(lambda x: N / flow(x, Q)[0], 0.0, L)[0]
assert abs(total_numeric / (bare + delay) - 1) < 1e-8
flux_end, pressure_end = flow(L, Q)

# overcoat transmission rate for water
molar_mass = 18.015  # g/mol
transmission = Q * p * molar_mass / constants.N_A * 1e4 * day

# neglected: free permeant in film and overcoat
film_shift = loading / (3 * (1 + beta))
coat_thickness = 100e-7                     # cm
coat_solubility = 3e18                      # cm^-3 Torr^-1
coat_D = Q * coat_thickness / coat_solubility
coat_lag = coat_thickness**2 / (6 * coat_D)

# neglected: finite reaction rate k*N
leak_fraction = 1e-3
leak_rows = []
for reaction_rate in (1.0, 100.0):          # 1/s
    width = np.sqrt(D / reaction_rate)
    ratio = early_leak_time(width / L, beta, leak_fraction) / (beta + 0.5)
    leak_rows.append((reaction_rate, width, ratio))

# neglected: temperature of use, at the same pressure
activation = 0.6                            # eV
k_eV = constants.k / constants.e
speedup = np.exp(activation / k_eV * (1 / T_room - 1 / T_hot))

# neglected: the same mean permeance carried by separate pinholes
pinholes = 1e4                              # cm^-2
pin_fraction = 2 * np.pi / 3 * pinholes * L**2
pin_time = pin_fraction * delay
hole = Q / (2 * np.pi * D * S * pinholes)   # hemispherical mouth radius, cm
pin_numeric = quad(lambda r: N * r**2 * (1 / hole - 1 / r) / (D * S * p), hole, L)[0]
assert abs(pin_numeric / pin_time - 1) < 0.01

print("SCALED TESTS (time unit L^2/D)")
print(f"sharp front, N/(Sp) = {getter:.0f}: bare breakthrough {sharp[0.0]:.3f}")
for b in (0.5, 2.0):
    print(f"  beta {b}: added delay simulated {sharp[b]-sharp[0.0]:.3f},"
          f" formula {getter*b:.3f}")
print(f"finite rate, N/(Sp) = {slow_getter:.0f}, reaction width 0.1 L, beta 1:")
print(f"  added time lag simulated {lag_coat-lag_bare:.3f}, formula {slow_getter:.3f}")
print(f"  1% of capacity leaked at {leak_coat:.2f}, theory {leak_theory:.2f}")
print(f"  sharp-front breakthrough formula {1.5*slow_getter:.2f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"film thickness L = {L*1e4:.0f} um")
print(f"getter density N = {N:.1e} cm^-3")
print(f"pressure p = {p:.0f} Torr")
print(f"film diffusivity D = {D:.1e} cm^2/s")
print(f"film solubility S = {S:.1e} cm^-3 Torr^-1")
print(f"overcoat permeance Q = {Q:.1e} cm^-2 s^-1 Torr^-1")
print(f"temperature = {T_room:.0f} K")
print("EXAMPLE RESULTS")
print(f"getter capacity N L = {N*L:.2e} cm^-2")
print(f"overcoat flux limit Q p = {Q*p:.2e} cm^-2 s^-1")
print(f"same as water transmission = {transmission:.2e} g/(m^2 day)")
print(f"film permeability D S = {D*S:.2e} cm^-1 s^-1 Torr^-1")
print(f"resistance ratio beta = {beta:.3e}")
print(f"free loading S p/N = {loading:.4f}")
print(f"bare breakthrough = {bare/day:.4f} day")
print(f"added delay N L/(Q p) = {delay/day:.1f} day")
print(f"added delay = {delay/constants.Julian_year:.2f} year")
print(f"total breakthrough = {(bare+delay)/day:.1f} day")
print(f"total by numerical integration = {total_numeric/day:.1f} day")
print(f"pressure under overcoat at breakthrough = {pressure_end:.2e} Torr")
print("NEGLECTED EFFECTS")
print(f"free permeant in film, fraction of delay = {film_shift:.1e}")
print(f"overcoat thickness = {coat_thickness*1e7:.0f} nm")
print(f"overcoat solubility = {coat_solubility:.1e} cm^-3 Torr^-1")
print(f"overcoat diffusivity = {coat_D:.1e} cm^2/s")
print(f"overcoat storage lag = {coat_lag/day:.4f} day")
print(f"overcoat storage, fraction of delay = {coat_lag/delay:.1e}")
print(f"leak criterion = {100*leak_fraction:.1f} % of getter capacity")
for reaction_rate, width, ratio in leak_rows:
    print(f"reaction rate {reaction_rate:.0f} 1/s: width {width*1e4:.2f} um,"
          f" leak at {ratio*(bare+delay)/day:.0f} day, {100*(1-ratio):.1f} % early")
print(f"permeance activation energy = {activation:.1f} eV")
print(f"permeance factor at {T_hot:.0f} K = {speedup:.1f}")
print(f"added delay at {T_hot:.0f} K, same p = {delay/speedup/day:.0f} day")
print(f"pinhole density = {pinholes:.0e} cm^-2")
print(f"pinhole mouth radius = {hole*1e7:.0f} nm")
print(f"pinhole breakthrough, fraction of delay = {pin_fraction:.4f}")
print(f"pinhole breakthrough = {pin_time/day:.1f} day")
print("no test failed")
```

Output:

```
SCALED TESTS (time unit L^2/D)
sharp front, N/(Sp) = 20: bare breakthrough 10.163
  beta 0.5: added delay simulated 10.109, formula 10.000
  beta 2.0: added delay simulated 40.218, formula 40.000
finite rate, N/(Sp) = 100, reaction width 0.1 L, beta 1:
  added time lag simulated 100.167, formula 100.000
  1% of capacity leaked at 103.43, theory 103.28
  sharp-front breakthrough formula 150.00
EXAMPLE INPUTS (rough typical values)
film thickness L = 10 um
getter density N = 3.0e+21 cm^-3
pressure p = 12 Torr
film diffusivity D = 1.0e-08 cm^2/s
film solubility S = 3.0e+18 cm^-3 Torr^-1
overcoat permeance Q = 3.0e+09 cm^-2 s^-1 Torr^-1
temperature = 298 K
EXAMPLE RESULTS
getter capacity N L = 3.00e+18 cm^-2
overcoat flux limit Q p = 3.60e+10 cm^-2 s^-1
same as water transmission = 9.30e-04 g/(m^2 day)
film permeability D S = 3.00e+10 cm^-1 s^-1 Torr^-1
resistance ratio beta = 1.000e+04
free loading S p/N = 0.0120
bare breakthrough = 0.0482 day
added delay N L/(Q p) = 964.5 day
added delay = 2.64 year
total breakthrough = 964.6 day
total by numerical integration = 964.6 day
pressure under overcoat at breakthrough = 1.20e-03 Torr
NEGLECTED EFFECTS
free permeant in film, fraction of delay = 4.0e-07
overcoat thickness = 100 nm
overcoat solubility = 3.0e+18 cm^-3 Torr^-1
overcoat diffusivity = 1.0e-14 cm^2/s
overcoat storage lag = 0.0193 day
overcoat storage, fraction of delay = 2.0e-05
leak criterion = 0.1 % of getter capacity
reaction rate 1 1/s: width 1.00 um, leak at 494 day, 48.8 % early
reaction rate 100 1/s: width 0.10 um, leak at 940 day, 2.5 % early
permeance activation energy = 0.6 eV
permeance factor at 333 K = 11.7
added delay at 333 K, same p = 83 day
pinhole density = 1e+04 cm^-2
pinhole mouth radius = 16 nm
pinhole breakthrough, fraction of delay = 0.0209
pinhole breakthrough = 20.2 day
no test failed
```
